# The bond-orbital shear constant C11 - C12 from hybrid misalignment

## 1. What dimensions and symmetry fix

Take a diamond or zincblende crystal with bond length $d$. In the simplest bond-orbital description two energies describe its electrons: the coupling $V_2$ between the two hybrids that form a bond, and the polar energy $V_3$, half the difference between the cation and anion hybrid energies. Hartree atomic units are used, and the coupling is taken to follow Harrison's scaling,

$$V_2=\frac{\eta}{d^2},$$

with $\eta$ a pure number. An elastic constant is an energy per volume. If the repulsion between atoms drops out, as section 2 shows for $C_{11}-C_{12}$ (it does not for the bulk modulus), this combination must have the form

$$C_{11}-C_{12}=\frac{V_2}{d^3}\,F\!\left(\frac{V_3}{V_2}\right)=\frac{\eta}{d^5}\,F\!\left(\frac{V_3}{V_2}\right).$$

Exchanging cation and anion reverses the sign of $V_3$ and gives the same crystal up to an inversion, so $F$ is even. Dimensions can say no more. With

$$\alpha_c=\frac{V_2}{\sqrt{V_2^2+V_3^2}},\qquad \alpha_p=\frac{V_3}{\sqrt{V_2^2+V_3^2}},\qquad \alpha_c^2+\alpha_p^2=1,$$

called covalency and polarity, the task is to find how $F$ depends on $\alpha_c$. The answer will be $F=\tfrac{3\sqrt3}{4}\alpha_c^3$. Misalignment within each bond gives one power of $\alpha_c$; the other two come from the neighbouring bonds.

## 2. The strain and what it does to a bond

Apply $e_{xx}=e$, $e_{yy}=-e$, with all other strains zero. The cubic elastic energy density is

$$\tfrac12C_{11}(e^2+e^2)+C_{12}(e)(-e)=(C_{11}-C_{12})\,e^2 .$$

The cubic edge is $a=4d/\sqrt3$, and a primitive cell, with two atoms and four bonds, has volume

$$\Omega=\frac{a^3}{4}=\frac{16d^3}{3\sqrt3}.$$

From the cation, the bonds point along $\mathbf n_b=(1,1,1)/\sqrt3$, $(1,-1,-1)/\sqrt3$, $(-1,1,-1)/\sqrt3$ and $(-1,-1,1)/\sqrt3$. The strained length is

$$d'=\frac{d}{\sqrt3}\sqrt{(1+e)^2+(1-e)^2+1}=d\sqrt{1+\tfrac23e^2}\simeq d\left(1+\tfrac13e^2\right).$$

All four bonds stretch equally, and only at second order. Let the total energy be the electron energy plus a nearest-neighbour pair repulsion. At the equilibrium $d$ its derivative with respect to a common bond length vanishes, so this stretch contributes nothing at order $e^2$, whatever the repulsion law. We may therefore hold the lengths at $d$ and follow the directions.

To first order $\mathbf n_b'=\mathbf n_b+\boldsymbol\delta_b$ with $\boldsymbol\delta_b=e(n_{bx},-n_{by},0)$. Since $n_{bx}^2=n_{by}^2=\tfrac13$, $\boldsymbol\delta_b$ is perpendicular to $\mathbf n_b$, and the bond turns by an angle $\theta$ with

$$\theta^2=|\boldsymbol\delta_b|^2=\tfrac23e^2 .$$

Could the two sublattices also shift against each other? The strain preserves the twofold axes along $x$, $y$ and $z$ through each atom. A force on a sublattice would have to be unchanged by all three rotations, and no nonzero vector is. Hence there is no internal displacement to relax. A shear $e_{xy}$ keeps only the $z$ axis and does produce a force along $z$, so the result below does not carry over to $C_{44}$.

## 3. Simplest case: one homopolar bond

Let $V_3=0$ and consider one bond by itself. The hybrid along a unit vector $\mathbf n$ is

$$|h(\mathbf n)\rangle=\tfrac12\left(|s\rangle+\sqrt3\,\mathbf n\cdot|\mathbf p\rangle\right),\qquad \langle h(\mathbf n)|h(\mathbf m)\rangle=\tfrac14(1+3\,\mathbf n\cdot\mathbf m).$$

For two different bonds of the unstrained crystal $\mathbf n_b\cdot\mathbf n_c=-\tfrac13$, so the four hybrids on an atom are orthonormal. Orbitals on different atoms are also taken as orthogonal.

The interaction across a bond of direction $\mathbf n$, from cation $A$ to anion $B$, is assumed to couple just the two hybrids that face each other:

$$M(\mathbf n)=-V_2\,|h_A(\mathbf n)\rangle\langle h_B(-\mathbf n)| .$$

This matrix turns with the bond. The hybrids of the unstrained crystal, kept as a fixed basis, are the rigid hybrids. After the strain, the coupling between the two rigid hybrids of one bond is reduced by an overlap factor at each end:

$$V_2\left(\frac{1+3\cos\theta}{4}\right)^2\simeq V_2\left(1-\tfrac38\theta^2\right)^2\simeq V_2\left(1-\tfrac34\theta^2\right).$$

Two electrons in the bonding state have energy $-2V_2$, so the cost per bond is

$$2V_2\cdot\tfrac34\theta^2=V_2e^2 .$$

If neighbouring bonds add nothing, which section 5 confirms for $V_3=0$, four bonds per cell give

$$C_{11}-C_{12}=\frac{4V_2}{\Omega}=\frac{3\sqrt3}{4}\frac{V_2}{d^3}\qquad(V_3=0).$$

This has the form required in section 1, with $F(0)=3\sqrt3/4$.

## 4. The polar bond taken alone

Now put the cation hybrid at $+V_3$ and the anion hybrid at $-V_3$. For a state $u|A_b\rangle+v|B_b\rangle$, with $u=\cos\varphi$ and $v=\sin\varphi$, the energy is

$$V_3(u^2-v^2)-2V_2uv=V_3\cos2\varphi-V_2\sin2\varphi .$$

Its minimum is $-E_0$, with $E_0=\sqrt{V_2^2+V_3^2}=V_2/\alpha_c$, reached at $\cos2\varphi=-\alpha_p$ and $\sin2\varphi=\alpha_c$. Thus

$$|b\rangle=u|A_b\rangle+v|B_b\rangle,\qquad |b^*\rangle=v|A_b\rangle-u|B_b\rangle,\qquad v^2-u^2=\alpha_p,$$

where the antibond $|b^*\rangle$ has energy $+E_0$.

The bond energy is $-2\sqrt{V_2^2+V_3^2}$, and its derivative with respect to $V_2$ is $-2\alpha_c$. Misalignment changes the coupling by $-\tfrac34V_2\theta^2$, so the cost per bond is

$$\Delta E_{\rm partner}=2\alpha_c\cdot\tfrac34V_2\theta^2=\alpha_cV_2e^2 .$$

At $\alpha_c=1$ this returns the homopolar result. The ionic limit $V_3\gg V_2$ is more revealing: the cost tends to $V_2^2e^2/V_3$, which is second order in the interatomic coupling. At that order, however, the coupling lowers the energy by a sum over atom pairs of squared couplings divided by $2V_3$, taken twice for the two spins. The sum of squares for a pair does not depend on the direction of the bond, so turning bonds at fixed length should cost nothing. The isolated-bond estimate fails this limit, and something of the same size must cancel it.

## 5. Coupling to the neighbouring bonds

A turned hybrid contains some of the other rigid hybrids on its atom:

$$|h(\mathbf n_b')\rangle=|h_b\rangle+\sum_{c\ne b}x_{cb}|h_c\rangle+O(e^2).$$

The coefficient is the overlap with $h_c$. The constant part $1+3\,\mathbf n_c\cdot\mathbf n_b$ vanishes, leaving

$$x_{cb}=\tfrac34\,\mathbf n_c\cdot\boldsymbol\delta_b=\tfrac34e\,(n_{cx}n_{bx}-n_{cy}n_{by}).$$

Two different bond directions agree in the sign of one component. If it is $x$, the bracket is $\tfrac13+\tfrac13$ and $x_{cb}=e/2$. If it is $y$, $x_{cb}=-e/2$. If it is $z$, $x_{cb}=0$. Each bond has one neighbour of each kind at each end. On the anion all directions are reversed, which leaves these products unchanged.

Let bonds $b$ and $c$ meet at an anion. Turning $b$ adds the coupling $-V_2x_{cb}$ between $A_b$ and $B_c$. Turning $c$ adds the same coupling between $A_c$ and $B_b$. Here $A_b$ and $A_c$ sit on different cations. With $H_1$ the change of the Hamiltonian, the element between bond $b$ and antibond $c^*$ is

$$\langle b|H_1|c^*\rangle=-V_2x_{cb}\,[\,u(-u)+v\,v\,]=-\alpha_pV_2x_{cb}.$$

The two contributions have opposite signs and cancel in the homopolar crystal, which justifies the step left open in section 3. When the bonds meet at a cation, the same two pairs of hybrids are coupled and the element is the same.

Each bond sees two such antibonds at each end, four in all, each with squared element $\alpha_p^2V_2^2e^2/4$ and energy denominator $2E_0=2V_2/\alpha_c$. For two electrons, second-order perturbation theory gives

$$\Delta E_{\rm antibond}=-2\cdot4\cdot\frac{\alpha_p^2V_2^2e^2/4}{2V_2/\alpha_c}=-\alpha_c\alpha_p^2V_2e^2 .$$

Nothing else enters at order $e^2$. Coupling between two filled bonds mixes occupied states and leaves the sum of their energies unchanged. Coupling of a bond to its own antibond is itself of order $e^2$ and affects the energy at order $e^4$. The second-order part of $H_1$ matters through its diagonal elements, and these are the partner loss already counted.

The sum per bond is

$$\Delta E=\alpha_c(1-\alpha_p^2)V_2e^2=\alpha_c^3V_2e^2 .$$

Multiplying by four bonds and dividing by $\Omega e^2$ gives

$$\boxed{\,C_{11}-C_{12}=\frac{3\sqrt3}{4}\,\frac{V_2\alpha_c^3}{d^3}=\frac{3\sqrt3}{4}\,\frac{\eta\,\alpha_c^3}{d^5}\,}$$

This holds for facing-hybrid couplings, no $s$–$p$ splitting within an atom, and on-site energies that do not change under strain. In the ionic limit the energy per bond is now $V_2^4/V_3^3$ times $e^2$: the second-order cost has cancelled, as section 4 demanded.

Physically, a polar bond recovers part of the lost energy by mixing in neighbouring antibonds. In a homopolar crystal this route is closed for the present strain, and the misalignment is paid for in full.

## 6. The cube from the whole band energy

The cancellation can be seen without dividing the energy into bonds. For each wave vector $\mathbf k$ let $W$ be the $4\times4$ cation–anion block:

$$H=\begin{pmatrix}V_3&W\\W^\dagger&-V_3\end{pmatrix},\qquad H^2=\begin{pmatrix}V_3^2+WW^\dagger&0\\0&V_3^2+W^\dagger W\end{pmatrix}.$$

The off-diagonal blocks of $H^2$ vanish because $V_3W-WV_3=0$. The levels come in pairs of opposite sign, and filling the lower four gives the cell energy

$$E=-2\left\langle{\rm Tr}\sqrt{V_3^2+WW^\dagger}\right\rangle_{\mathbf k}.$$

Collect the coefficients $x_{cb}$ in the real symmetric matrix $X$, with zero diagonal, and the bond phases $e^{i\mathbf k\cdot\mathbf d_b}$ in the diagonal matrix $\Phi$. In the rigid-hybrid basis, to first order in $e$,

$$W=-V_2(1+X)\Phi(1+X),$$

$$WW^\dagger=V_2^2(1+\Delta),\qquad \Delta\simeq2(X+\Phi X\Phi^\dagger).$$

The average of ${\rm Tr}\,WW^\dagger$ is the sum over bonds of ${\rm Tr}\,MM^\dagger=V_2^2$, since products of different bonds carry phases that average to zero. It does not depend on the bond directions, so $\langle{\rm Tr}\,\Delta\rangle=0$, including the second-order part of $\Delta$. Expanding the root,

$$\sqrt{E_0^2+V_2^2\Delta}=E_0+\frac{V_2^2\Delta}{2E_0}-\frac{V_2^4\Delta^2}{8E_0^3}+\dots,$$

the linear term drops out and the curvature of the root remains:

$$\Delta E_{\rm cell}=\frac{V_2^4}{4E_0^3}\langle{\rm Tr}\,\Delta^2\rangle=\tfrac14V_2\alpha_c^3\,\langle{\rm Tr}\,\Delta^2\rangle .$$

In $\langle{\rm Tr}\,\Delta^2\rangle$ the cross term ${\rm Tr}\,X\Phi X\Phi^\dagger$ averages to zero, because $X$ has no diagonal elements. The two square terms give $8\,{\rm Tr}X^2$. Each of the four rows of $X$ has two elements of size $e/2$, so ${\rm Tr}X^2=2e^2$ and $\langle{\rm Tr}\,\Delta^2\rangle=16e^2$. Therefore $\Delta E_{\rm cell}=4V_2\alpha_c^3e^2$, as before. The cube belongs to the first term of the expansion that is sensitive to angles.

## 7. What the power of $d$ means

The factor $d^{-5}$ holds when crystals of equal covalency are compared. If one crystal is compressed at fixed $V_3$, its covalency changes too. From $\ln\alpha_c=\ln V_2-\tfrac12\ln(V_2^2+V_3^2)$,

$$\frac{d\ln\alpha_c}{d\ln V_2}=1-\alpha_c^2=\alpha_p^2 .$$

Because $V_2\propto d^{-2}$,

$$\frac{d\ln(C_{11}-C_{12})}{d\ln d}=-5+3(-2\alpha_p^2)=-5-6\alpha_p^2 .$$

The slope is $-5$ for a homopolar crystal and tends to $-11$ in the ionic limit, in agreement with $V_2^4/(V_3^3d^3)\propto d^{-11}$. This derivative describes the formula evaluated at different lengths, each treated as an equilibrium length. It is not a full theory of the pressure dependence, since a compressed crystal is under stress.

## 8. Numbers for Ge, GaAs and ZnSe

The three crystals have nearly the same bond length. With the common rounded value $d=2.45$ Å $=4.630$ bohr, the series probes covalency and says nothing about $d^{-5}$.

The coupling comes from Harrison's universal coefficients, $-1.32$, $1.42$, $2.22$ and $-0.63$ for $ss\sigma$, $sp\sigma$, $pp\sigma$ and $pp\pi$, each multiplied by $1/d^2$. Between facing hybrids the $ss$ term enters once, the two $sp$ terms with weight $-\sqrt3$ each, and the $pp\sigma$ term with weight $-3$, all divided by 4. Reversing the sign,

$$\eta=\tfrac14\left(1.32+2\sqrt3\times1.42+3\times2.22\right)=3.225,\qquad V_2=\frac{3.225}{4.630^2}=0.1504 .$$

The atomic levels are from a nonrelativistic, spherical, spin-unpolarized local-density calculation with Slater exchange and VWN correlation. They omit relativistic shifts and spin polarization and serve as model inputs. For GaAs, in hartree,

$$\varepsilon_{\rm Ga}=\frac{-0.3281+3(-0.1016)}{4}=-0.1582,\qquad \varepsilon_{\rm As}=\frac{-0.5237+3(-0.1975)}{4}=-0.2790,$$

$$V_3=\frac{-0.1582+0.2790}{2}=0.0604,\qquad \alpha_c=\frac{0.1504}{\sqrt{0.1504^2+0.0604^2}}=0.928 .$$

Per bond and per $e^2$, the partner loss is $0.1396$ and the antibond contribution $-0.0194$ hartree. Four bonds in a cell of $305.6$ bohr$^3$ give

$$C_{11}-C_{12}=\frac{4(0.1396-0.0194)}{305.6}=1.57\times10^{-3}\ \text{hartree/bohr}^3=46\ \text{GPa}.$$

The series, in GPa:

| | $\alpha_c$ | cube | first power | fuller bands | rough measured |
|---|---|---|---|---|---|
| Ge | 1.000 | 58 | 58 | 54 | 80 |
| GaAs | 0.928 | 46 | 54 | 47 | 65 |
| ZnSe | 0.771 | 27 | 45 | 30 | 35 |

The "first power" column keeps the partner loss alone. The last column holds rough sizes, not precise data.

Within the stated model the formula was tested against band energies obtained by diagonalization, and agrees within the test tolerance of 0.2% for all three crystals. The partner and antibond parts were tested separately. For GaAs, the full energy with changing bond lengths gives 46.30 GPa with repulsions $r^{-4}$ and $r^{-8}$ alike, which supports the stretch argument of section 2. The slopes in $d$ at fixed $V_3$ are $-5.00$, $-5.83$ and $-7.44$ along the series, as section 7 requires.

Comparison with the crystals is a different matter. The absolute values from the formula lie roughly a quarter to 30% below the measured sizes. Relative to Ge, the cube gives 0.80 for GaAs and 0.46 for ZnSe; the rough measured ratios are 0.81 and 0.44, and the first power gives 0.93 and 0.77. With these local-density levels the measured trend lies closer to the cube than to the first power. The outcome depends on the levels chosen. Harrison's Hartree–Fock term values give larger polar energies, $V_3\approx0.080$ and $0.160$ hartree, hence $\alpha_c\approx0.88$ and $0.68$; the cube then gives 0.69 and 0.32, the first power 0.88 and 0.68, and the measured ratios fall between the two laws, nearer the first power for GaAs.

The fuller band model also warns against reading the match as proof of the exponent. It restores the atomic $s$–$p$ splitting and all the universal couplings, and its ratios are 0.87 and 0.56, between the two laws. Written as a power of $\alpha_c$, the ZnSe ratio corresponds to

$$\frac{\ln0.555}{\ln0.7705}\simeq2.3,$$

and the GaAs ratio to roughly 2. The GaAs power is the more sensitive one, since its $\alpha_c$ is close to 1 and a small change of the ratio moves it strongly; the band sums themselves change by only about 0.01 GPa between meshes of 12 and 28 points per direction. The neglected terms lower Ge by 7% and raise ZnSe by 13%, relative to the formula. They were restored together, so these numbers do not show which term is responsible. The cube is therefore a derived law of the facing-hybrid model. In the fuller model the decrease along this series is weaker, but that cannot be assigned to polarity alone: the $s$–$p$ splittings of the two atoms, equal in Ge, differ by 0.20 hartree in ZnSe, so more than $\alpha_c$ changes along the series. The closer match of the simple law to the measured ratios holds for the local-density levels only: with the Hartree–Fock term values the fuller model gives 0.80 and 0.43 and lies nearer the measured ratios than the cube does. The match may owe something to compensating omissions; that is a conjecture. The numerical output below gives the remaining intermediate values.

## Calculated quantities

```
bond length (rounded input) = 2.45 angstrom = 4.6298 bohr
universal coefficients ss, sp, pp-sigma, pp-pi = [-1.32  1.42  2.22 -0.63]
hybrid-only coefficients, same order = [-0.806  1.396  2.419  0.   ]
eta = 3.2248 (dimensionless), V2 = 0.15044 hartree
cell volume = 305.586 bohr^3
1 hartree/bohr^3 = 29421.0 GPa; 1 hartree = 27.2114 eV
strain 0.005: bond rotation = 0.004082 rad
Zn: 4s = -0.2227, 4p = -0.0468, hybrid = -0.0908 hartree
Ga: 4s = -0.3281, 4p = -0.1016, hybrid = -0.1582 hartree
Ge: 4s = -0.4266, 4p = -0.1499, hybrid = -0.2190 hartree
As: 4s = -0.5237, 4p = -0.1975, hybrid = -0.2790 hartree
Se: 4s = -0.6213, 4p = -0.2458, hybrid = -0.3397 hartree
Zn 4s from molecular program = -0.2228 hartree
Ge: V3 = 0.00000 hartree, alpha_c = 1.0000, alpha_p = 0.0000, alpha_c^3 = 1.0000
  per bond / e^2: partner loss = 0.15044, antibond gain = -0.00000 hartree
  C11-C12 formula = 1.9692e-03 hartree/bohr^3 = 57.94 GPa
  C11-C12 hybrid-only bands = 57.94 GPa
  C11-C12 first-power estimate = 57.94 GPa
  C11-C12 fuller band model = 54.0 GPa
  rough measured size (input) = 80 GPa
  log slope in d at fixed V3 = -5.000
GaAs: V3 = 0.06041 hartree, alpha_c = 0.9280, alpha_p = 0.3726, alpha_c^3 = 0.7991
  per bond / e^2: partner loss = 0.13961, antibond gain = -0.01938 hartree
  C11-C12 formula = 1.5737e-03 hartree/bohr^3 = 46.30 GPa
  C11-C12 hybrid-only bands = 46.30 GPa
  C11-C12 first-power estimate = 53.76 GPa
  C11-C12 fuller band model = 46.7 GPa
  rough measured size (input) = 65 GPa
  log slope in d at fixed V3 = -5.833
ZnSe: V3 = 0.12444 hartree, alpha_c = 0.7705, alpha_p = 0.6374, alpha_c^3 = 0.4575
  per bond / e^2: partner loss = 0.11592, antibond gain = -0.04709 hartree
  C11-C12 formula = 9.0093e-04 hartree/bohr^3 = 26.51 GPa
  C11-C12 hybrid-only bands = 26.51 GPa
  C11-C12 first-power estimate = 44.64 GPa
  C11-C12 fuller band model = 30.0 GPa
  rough measured size (input) = 35 GPa
  log slope in d at fixed V3 = -7.438
GaAs/Ge: cube = 0.799, first power = 0.928, fuller bands = 0.865, rough measured = 0.8
ZnSe/Ge: cube = 0.458, first power = 0.771, fuller bands = 0.555, rough measured = 0.4
GaAs total energy, repulsion power 4: 46.30 GPa
GaAs total energy, repulsion power 8: 46.30 GPa
largest internal force, xx-yy strain 0.01 = 0.0e+00 hartree/bohr
internal z force, e_xy = 0.01: -2.40e-03 hartree/bohr
```
